# Why a series dielectric raises the backward switching voltage of an antiferroelectric: verification in Python

```python
"""
Result under test: a linear dielectric in series with a square-loop
antiferroelectric film gives the switching onsets
    V_F = (1 + r) E_F d_a
    V_B = (1 + r) E_B d_a + P_s d_i / (eps0 e_i),   r = e_a d_i / (e_i d_a)
d_a, e_a : thickness and background relative permittivity of the film
d_i, e_i : thickness and relative permittivity of the linear layer
P_s      : polarization of the switched state (unswitched state: zero)
E_F, E_B : film fields of forward and backward switching
The onsets are read from voltage sweeps of many switching cells, whose film
field comes from a discretized Poisson equation. All cells share one averaged
film field, which requires switching regions much narrower than the layer is
thick. The completion voltages, the partial loop and the loss depend on this;
the onsets of the saturated loop do not. SI units inside.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

eps0, q_e, h_pl = const.epsilon_0, const.e, const.h
hbar, m_e, k_B = const.hbar, const.m_e, const.k
NM, MVCM, UCCM2 = 1e-9, 1e8, 1e-2

# Rough typical values: antiferroelectric zirconia film, rutile-type layer
d_a, e_a = 10 * NM, 30.0
d_i, e_i = 2 * NM, 100.0
P_s, E_F, E_B = 12 * UCCM2, 2.0 * MVCM, 0.5 * MVCM
V_peak = 2.45
STEP = 0.0005      # voltage step of the sweeps, V
CELLS = 500        # number of switching cells


def film_field_response(layer):
    """Film field per volt, per film polarization, per interface charge."""
    h = 0.25 * NM
    n_film, n_layer = round(d_a / h), round(layer / h)
    n = n_film + n_layer
    eps = np.array([e_a] * n_film + [e_i] * n_layer)
    matrix = np.zeros((n + 1, n + 1))
    matrix[0, 0] = matrix[n, n] = 1.0
    for j in range(1, n):
        matrix[j, j - 1] = -eps[j - 1]
        matrix[j, j] = eps[j - 1] + eps[j]
        matrix[j, j + 1] = -eps[j]
    fields = []
    for volt, pol, charge in ((1, 0, 0), (0, 1, 0), (0, 0, 1)):
        cell_pol = np.array([float(pol)] * n_film + [0.0] * n_layer)
        rhs = np.zeros(n + 1)
        rhs[0] = volt
        rhs[1:n] = -np.diff(cell_pol) * h / eps0
        if n_layer:
            rhs[n_film] += charge * h / eps0
        phi = np.linalg.solve(matrix, rhs)
        fields.append((phi[0] - phi[1]) / h)
    return fields


def sweep(layer, pol_s, peak, charge_at_peak=0.0):
    """Ramp 0 -> peak -> 0; return the voltages of the switching events."""
    per_volt, per_pol, per_charge = film_field_response(layer)
    ramp = np.arange(0, round(peak / STEP) + 1) * STEP
    on, charge = 0, 0.0
    event = {}
    volts, displ = [], []

    def field(v):
        return (per_volt * v + per_pol * pol_s * on / CELLS
                + per_charge * charge)

    for v in ramp:
        while on < CELLS and field(v) >= E_F:
            event.setdefault("forward_onset", v)
            on += 1
            if on == CELLS:
                event["forward_end"] = v
        volts.append(v)
        displ.append(eps0 * e_a * field(v) + pol_s * on / CELLS)
    event["fraction"] = on / CELLS
    event["film_field_peak"] = field(ramp[-1])
    event["displacement_peak"] = displ[-1]
    charge = charge_at_peak
    for v in ramp[::-1]:
        while on > 0 and field(v) <= E_B:
            event.setdefault("backward_onset", v)
            on -= 1
            if on == 0:
                event["backward_end"] = v
        volts.append(v)
        displ.append(eps0 * e_a * field(v) + pol_s * on / CELLS)
    volts, displ = np.array(volts), np.array(displ)
    event["loss"] = np.sum(0.5 * (volts[1:] + volts[:-1]) * np.diff(displ))
    return event


def close(a, b, tol):
    return abs(a - b) <= tol


# Derived formulas
r = e_a * d_i / (e_i * d_a)
shift = P_s * d_i / (eps0 * e_i)
V_F0, V_B0 = E_F * d_a, E_B * d_a
V_F = (1 + r) * V_F0
V_B = (1 + r) * V_B0 + shift
D_F = eps0 * e_a * E_F
D_B = eps0 * e_a * E_B + P_s

# Sweeps without and with the layer
bare = sweep(0.0, P_s, V_peak)
stack = sweep(d_i, P_s, V_peak)
tol = 2 * STEP     # one voltage step plus rounding at the threshold
tol_end = 2 * STEP + 2 * shift / CELLS   # adds the size of one cell
assert bare["fraction"] == 1 and stack["fraction"] == 1
assert close(bare["forward_onset"], V_F0, tol)
assert close(bare["backward_onset"], V_B0, tol)
assert close(stack["forward_onset"], V_F, tol)
assert close(stack["backward_onset"], V_B, tol)
assert close(stack["forward_end"], V_F + shift, tol_end)
assert close(stack["backward_end"], (1 + r) * V_B0, tol_end)

# Ratio of the two rises equals the ratio of the displacements
rise_F = stack["forward_onset"] - bare["forward_onset"]
rise_B = stack["backward_onset"] - bare["backward_onset"]
assert close(rise_B / rise_F, D_B / D_F, 0.03 * D_B / D_F)

# With the averaged field, the layer shears the loop but keeps its loss
# (wide regions that switch as units at fixed voltage give a smaller loss)
loss = P_s * (E_F - E_B) * d_a
assert close(bare["loss"], loss, 0.01 * loss)
assert close(stack["loss"], loss, 0.01 * loss)

# Unsaturated loop: the backward onset follows the peak voltage
V_part = 2.25
part = sweep(d_i, P_s, V_part)
V_B_part = V_part - (1 + r) * (E_F - E_B) * d_a
assert 0 < part["fraction"] < 1
assert close(part["fraction"], (V_part - V_F) / shift, 0.01)
assert close(part["backward_onset"], V_B_part, tol_end)

# Controls: no polarization, and bound charge cancelled by free charge
no_pol = sweep(d_i, 0.0, V_peak)
cancelled = sweep(d_i, P_s, V_peak, charge_at_peak=-P_s)
assert close(no_pol["forward_onset"], V_F, tol)
assert close(no_pol["backward_onset"], (1 + r) * V_B0, tol)
assert close(cancelled["backward_onset"], (1 + r) * V_B0, tol)

# Layer thickness at which the two onsets coincide
d_cross = ((E_F - E_B) * d_a * e_i
           / (P_s / eps0 - e_a * (E_F - E_B)))
below = sweep(14 * NM, P_s, 6.5)
above = sweep(20 * NM, P_s, 6.5)
assert 14 * NM < d_cross < 20 * NM
assert below["fraction"] == 1 and above["fraction"] == 1
assert below["backward_onset"] < below["forward_onset"]
assert above["backward_onset"] > above["forward_onset"]

# Neglected effects, sized with rough assumed inputs; the backward shifts
# assume a peak voltage high enough to saturate the film with each effect present
strength = 2.5 * MVCM            # breakdown strength of the layer
barrier, T, hold = 1.0, 300.0, 1e-6   # eV, K, s
beta = 7e9                       # E = D/(eps0 e_i) + beta D^3, V m^5/C^3
spread = 0.10                    # relative spread or drift of thresholds
screen = 0.01 * NM               # both electrodes, length over permittivity
layer_field = stack["displacement_peak"] / (eps0 * e_i)
layer_volt = layer_field * d_i
assert layer_field < strength
assert layer_volt < barrier


def tunnel_integrand(energy):
    """WKB transmission times thermal supply; energy in eV from E_Fermi."""
    kT = k_B * T / q_e
    high = max(barrier - energy, 0.0) ** 1.5
    low = max(barrier - layer_volt - energy, 0.0) ** 1.5
    action = (4 * np.sqrt(2 * m_e * q_e) * d_i / (3 * hbar * layer_volt)
              * (high - low))
    supply = (np.logaddexp(0, -energy / kT)
              - np.logaddexp(0, -(energy + layer_volt) / kT))
    return np.exp(-action) * supply


integral = quad(tunnel_integrand, -3.0, barrier, points=[-layer_volt, 0.0],
                limit=200)[0]
J_tunnel = 4 * np.pi * m_e * q_e * k_B * T / h_pl**3 * integral * q_e
mean_bar = barrier - layer_volt / 2
decay = 2 * d_i * np.sqrt(2 * m_e * q_e) / hbar
J_mean = q_e**2 / (2 * np.pi * h_pl * d_i**2) * (
    mean_bar * np.exp(-decay * np.sqrt(mean_bar))
    - (mean_bar + layer_volt) * np.exp(-decay * np.sqrt(mean_bar + layer_volt)))
assert 0.5 < J_tunnel / J_mean < 2.0   # mean-barrier, zero-temperature form
leaked = J_tunnel * hold


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS (rough typical values)")
show("film thickness", d_a / NM, "nm", 1)
show("film background permittivity", e_a, "", 0)
show("layer thickness", d_i / NM, "nm", 1)
show("layer permittivity", e_i, "", 0)
show("switched polarization", P_s / UCCM2, "uC/cm2", 1)
show("forward film field", E_F / MVCM, "MV/cm", 2)
show("backward film field", E_B / MVCM, "MV/cm", 2)
show("peak voltage", V_peak, "V", 2)
print("FORMULAS")
show("capacitive ratio r", r, "")
show("polarization voltage of layer", shift, "V")
show("displacement at forward onset", D_F / UCCM2, "uC/cm2", 2)
show("displacement at backward onset", D_B / UCCM2, "uC/cm2", 2)
show("ratio of rises, backward/forward", D_B / D_F, "", 2)
show("forward onset without layer", V_F0, "V")
show("forward onset with layer", V_F, "V")
show("forward rise", V_F - V_F0, "V")
show("forward rise, relative", 100 * (V_F / V_F0 - 1), "%", 1)
show("backward onset without layer", V_B0, "V")
show("backward onset with layer", V_B, "V")
show("backward rise", V_B - V_B0, "V")
show("backward rise, relative", 100 * (V_B / V_B0 - 1), "%", 1)
show("forward completion with layer", V_F + shift, "V")
show("backward completion with layer", (1 + r) * V_B0, "V")
show("layer thickness where onsets meet", d_cross / NM, "nm", 1)
print("SWEEPS")
show("forward onset with layer", stack["forward_onset"], "V", 4)
show("backward onset with layer", stack["backward_onset"], "V", 4)
show("loss without layer", bare["loss"] * 100, "uJ/cm2", 2)
show("loss with layer", stack["loss"] * 100, "uJ/cm2", 2)
show("partial loop: peak voltage", V_part, "V", 2)
show("partial loop: switched fraction", part["fraction"], "")
show("partial loop: backward onset", part["backward_onset"], "V")
show("P_s = 0: backward onset", no_pol["backward_onset"], "V")
show("charge cancelled: backward onset", cancelled["backward_onset"], "V")
print("NEGLECTED EFFECTS (rough)")
show("film field at peak", stack["film_field_peak"] / MVCM, "MV/cm", 2)
show("layer field at peak", layer_field / MVCM, "MV/cm", 2)
show("assumed layer strength", strength / MVCM, "MV/cm", 1)
show("layer voltage at peak", layer_volt, "V")
show("assumed tunnel barrier (free mass, 300 K)", barrier, "eV", 1)
show("tunnel current density at peak", J_tunnel / 1e4, "A/cm2", 2)
show("charge in 1 us at constant peak current", leaked / UCCM2, "uC/cm2", 2)
show("its largest voltage effect", leaked * d_i / (eps0 * e_i), "V")
show("assumed cubic coefficient", beta / 1e9, "1e9 V m^5/C^3", 1)
show("nonlinearity, forward onset", beta * D_F**3 * d_i, "V", 4)
show("nonlinearity, backward onset", beta * D_B**3 * d_i, "V", 4)
show("10% threshold change, forward", spread * V_F, "V")
show("10% threshold change, backward", spread * (1 + r) * V_B0, "V")
show("assumed electrode screening length", screen / NM, "nm", 3)
show("its voltage at backward onset", D_B * screen / eps0, "V")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS (rough typical values)
film thickness: 10.0 nm
film background permittivity: 30
layer thickness: 2.0 nm
layer permittivity: 100
switched polarization: 12.0 uC/cm2
forward film field: 2.00 MV/cm
backward film field: 0.50 MV/cm
peak voltage: 2.45 V
FORMULAS
capacitive ratio r: 0.060
polarization voltage of layer: 0.271 V
displacement at forward onset: 5.31 uC/cm2
displacement at backward onset: 13.33 uC/cm2
ratio of rises, backward/forward: 2.51
forward onset without layer: 2.000 V
forward onset with layer: 2.120 V
forward rise: 0.120 V
forward rise, relative: 6.0 %
backward onset without layer: 0.500 V
backward onset with layer: 0.801 V
backward rise: 0.301 V
backward rise, relative: 60.2 %
forward completion with layer: 2.391 V
backward completion with layer: 0.530 V
layer thickness where onsets meet: 16.6 nm
SWEEPS
forward onset with layer: 2.1205 V
backward onset with layer: 0.8010 V
loss without layer: 18.00 uJ/cm2
loss with layer: 17.99 uJ/cm2
partial loop: peak voltage: 2.25 V
partial loop: switched fraction: 0.480
partial loop: backward onset: 0.660 V
P_s = 0: backward onset: 0.530 V
charge cancelled: backward onset: 0.530 V
NEGLECTED EFFECTS (rough)
film field at peak: 2.06 MV/cm
layer field at peak: 1.97 MV/cm
assumed layer strength: 2.5 MV/cm
layer voltage at peak: 0.394 V
assumed tunnel barrier (free mass, 300 K): 1.0 eV
tunnel current density at peak: 1.77 A/cm2
charge in 1 us at constant peak current: 1.77 uC/cm2
its largest voltage effect: 0.040 V
assumed cubic coefficient: 7.0 1e9 V m^5/C^3
nonlinearity, forward onset: 0.0021 V
nonlinearity, backward onset: 0.0331 V
10% threshold change, forward: 0.212 V
10% threshold change, backward: 0.053 V
assumed electrode screening length: 0.010 nm
its voltage at backward onset: 0.151 V
ALL CHECKS PASSED
```
